Question: How does the Feibelman length d⊥ shift the surface plasmon when the first-order response still blows up at ε = −1?

I want to follow the surface-plasmon loss of Al(111) in angle-resolved HREELS as a function of the wavevector Q parallel to the surface. My model of the metal is jellium with d∥ = 0. To first order in Q its surface response function is

g = [(ε − 1)/(ε + 1)] · [1 + 2εQd⊥/(ε + 1)].

This expression is still singular at ε = −1, where it now has a double pole, so I do not see a shifted resonance in it. How does one get

ω(Q) = ω_s [1 − ½ Q Re d⊥(ω_s)],

which sign of the slope belongs to charge outside the jellium edge, and how does d⊥ produce a linewidth?

Answer:

The shifted resonance is in the ratio from which your formula is obtained by expansion. The matching conditions at the surface give

g = (ε − 1)(1 + Qd⊥) / [ε + 1 − (ε − 1)Qd⊥].

Its denominator vanishes at a shifted, complex frequency. The real part of that frequency gives the dispersion and the imaginary part gives the width. Here is the derivation from the start.

PREMISES AND CONVENTIONS

(a) The metal fills z < 0 and vacuum fills z > 0. The positive background has density n̄ for z < 0 and zero for z > 0, so the jellium edge is z = 0. The ground-state electron density n(z) tends to n̄ deep inside and to zero far outside. The surface is neutral:

∫ [n(z) − n̄Θ(−z)] dz = 0,

where Θ is the unit step.

(b) Fields vary as exp(iQx − iωt) with Q > 0, and physical fields are real parts. Units are SI, and the electron charge is −e.

(c) Retardation is left out, so E = −∇φ.

(d) The electrons interact with each other, with the background and with the applied field. There is no other source of friction.

(e) The surface disturbs the response within a layer |z| < L. Outside the layer the fields obey the local laws of vacuum and of the bulk metal. I take QL ≪ 1 and keep the first order in Q.

(f) The frequency lies near ω_s, defined by ε(ω_s) = −1. There d⊥(ω) is finite and analytic, so it can be continued to slightly complex ω.

The Feibelman length is the centroid of the induced charge density δρ in the limit Q → 0:

d⊥(ω) = ∫ z δρ(z,ω) dz / ∫ δρ(z,ω) dz.   (1)

With the metal at z < 0, Re d⊥ > 0 means that the real part of the centroid lies on the vacuum side of the jellium edge. Since δρ has a phase that can vary with z, d⊥ is in general complex.

I put all induced currents J into a polarization P through ∂P/∂t = J, and define D = ε₀E + P. Charge conservation then gives ∇·P = −δρ, and so ∇·D = 0 wherever there is no external charge.

STEP 1: THE BULK DIELECTRIC FUNCTION

Apply a uniform force −eE to every electron in the uniform bulk. The mutual forces depend on separations, and the background looks the same after a displacement. The whole electron system therefore moves rigidly by a displacement X that obeys

m d²X/dt² = −eE, so X = eE/(mω²).

The polarization is P = −en̄X = −n̄e²E/(mω²). With D = ε₀εE this gives

ε(ω) = 1 − ω_p²/ω², ω_p² = n̄e²/(ε₀m).   (2)

The condition ε = −1 then gives ω_s² = ω_p²/2.

STEP 2: THE NORMAL COMPONENT OF D

Continue the fields that hold outside the layer from both sides up to z = 0. Call them outer fields, and mark their limits at z = 0 by + (vacuum side) and − (metal side). From ∇·D = 0 we have dD_z/dz = −iQD_x, for the true fields and for the outer fields alike. Integrate both through the layer and subtract. Since they agree at z = ±L,

D_z⁺ − D_z⁻ = −iQ ∫ (D_x − D_x^outer) dz.   (3)

There is already a factor Q in front, so the integral is needed at zeroth order. At that order E_x is the same throughout the layer: E_x = −iQφ, and φ changes across the layer by an amount of order E_zL, which changes E_x by a fraction of order QL of E_z.

The field E_x pushes all electrons along x. The background, edge included, is invariant under displacements along x, so the argument of step 1 holds again. The ground state moves rigidly along the surface, with its density profile n(z) intact:

P_x(z) = −n(z)e²E_x/(mω²).

The field E_z adds nothing to P_x at Q = 0, because the reflection x → −x leaves E_z unchanged and reverses P_x. The outer field contains n̄Θ(−z) in place of n(z). Hence

∫ (D_x − D_x^outer) dz = −[e²E_x/(mω²)] ∫ [n(z) − n̄Θ(−z)] dz = 0

by neutrality. This is the content of d∥ = 0 for neutral jellium. To first order in Q,

D_z⁺ = D_z⁻, or E_z⁺ = εE_z⁻.   (4)

STEP 3: THE JUMP OF THE OUTER POTENTIAL

The true potential is continuous and obeys dφ/dz = −E_z. The outer potential obeys the same equation on each side, but its two branches need not meet at z = 0. Integrating both through the layer and subtracting gives

φ⁺ − φ⁻ = −∫ (E_z − E_z^outer) dz.   (5)

The integral is again needed at lowest order, where the outer field equals the constant E_z⁺ for z > 0 and the constant E_z⁻ for z < 0. Its integral from −L to L is L(E_z⁺ + E_z⁻).

For the true field, integrate by parts and use Gauss's law at Q → 0, dE_z/dz = δρ/ε₀:

∫ E_z dz = L(E_z⁺ + E_z⁻) − (1/ε₀) ∫ z δρ dz.

Gauss's law also gives ∫ δρ dz = ε₀(E_z⁺ − E_z⁻). By definition (1) the last term is therefore −d⊥(E_z⁺ − E_z⁻). The terms with L cancel in (5), which leaves

φ⁺ − φ⁻ = d⊥(E_z⁺ − E_z⁻).   (6)

The field E_z of the outer solution is Q times a potential in magnitude, so this jump is a correction of relative order Qd⊥. It is the entire first-order effect of the surface profile.

STEP 4: THE RESPONSE FUNCTION

Let external charges far above the surface produce the potential φ₀e^{Qz} near it. The potential induced in the vacuum satisfies Laplace's equation and decays upward. Its amplitude defines g:

z > 0: φ = φ₀(e^{Qz} − g e^{−Qz}),
z < 0: φ = φ₀ t e^{Qz}.

The second line holds because, for ε ≠ 0, the potential in the bulk also satisfies Laplace's equation and must decay downward. The outer values at z = 0 are

φ⁺ = φ₀(1 − g), φ⁻ = φ₀t,
E_z⁺ = −Qφ₀(1 + g), E_z⁻ = −Qφ₀t.

Condition (4) gives

1 + g = εt.   (7)

In condition (6) the difference of the fields is −Qφ₀(1 + g − t) = −Qφ₀(ε − 1)t, so

1 − g = t[1 − (ε − 1)Qd⊥].   (8)

Adding (7) and (8) gives t = 2/[ε + 1 − (ε − 1)Qd⊥]. Putting this into g = εt − 1 yields

g = (ε − 1)(1 + Qd⊥) / [ε + 1 − (ε − 1)Qd⊥].   (9)

STEP 5: YOUR FIRST-ORDER FORMULA AND ITS DOUBLE POLE

Hold ε fixed away from −1 and expand (9) in Q. The numerator contributes the relative correction Qd⊥, and the denominator contributes Qd⊥(ε − 1)/(ε + 1). Their sum is

Qd⊥ [1 + (ε − 1)/(ε + 1)] = 2εQd⊥/(ε + 1),

so that

g = [(ε − 1)/(ε + 1)] · [1 + 2εQd⊥/(ε + 1)] + O(Q²).   (10)

This is your formula. It comes from the geometric series of 1/[ε + 1 − δ] with δ = (ε − 1)Qd⊥, which converges for |δ| < |ε + 1|. At the resonance δ = ε + 1, so the resonance lies outside the region of convergence. The double pole in (10) is what the first two terms of that series make of one displaced simple pole. For the resonance itself one has to go back to (9).

STEP 6: THE DISPERSION

A surface plasmon is a solution without external potential: φ₀ → 0 while gφ₀ stays finite. This requires the denominator of (9) to vanish:

ε(ω) + 1 = [ε(ω) − 1] Qd⊥(ω).   (11)

Insert (2). The left side is 2 − ω_p²/ω² and the right side is −(ω_p²/ω²)Qd⊥. Multiplying by ω²/2 gives

ω² = ω_s² [1 − Qd⊥(ω)].   (12)

As Q → 0 the solution tends to ω_s. The product Qd⊥(ω) therefore differs from Qd⊥(ω_s) at second order in Q. With √(1 − u) = 1 − u/2 + O(u²),

ω = ω_s [1 − ½ Qd⊥(ω_s)] + O(Q²).   (13)

The real part is the dispersion you asked for:

ω(Q) = ω_s [1 − ½ Q Re d⊥(ω_s)].   (14)

The slope at Q = 0 is −½ω_s Re d⊥(ω_s). It is negative when the centroid lies outside the jellium edge (Re d⊥ > 0) and positive when it lies inside (Re d⊥ < 0).

STEP 7: THE LINEWIDTH

First, which quantity describes the loss? Take as source a charge sheet at height z₀, with surface charge density σ exp(iQx − iωt). It feels the induced potential −gφ₀e^{−Qz₀}, where φ₀ = σe^{−Qz₀}/(2ε₀Q). The power that the source loses per area is the average of (∂σ/∂t)φ_ind over time and over x:

½ Re[(−iωσ)* · (−gφ₀e^{−Qz₀})] = ε₀ωQ|φ₀|² Im g.   (15)

The absorbed power is thus proportional to Im g. A surface in its ground state cannot deliver energy on average, so Im g ≥ 0 for ω > 0.

This fixes the sign of Im d⊥. For real ε ≠ −1, equation (10) gives

Im g = 2ε(ε − 1) Q Im d⊥/(ε + 1)².

For ε < 0 the factor ε(ε − 1) is positive, hence Im d⊥ ≥ 0. By continuity this includes ω_s.

Now insert (2) into (9). Multiplying numerator and denominator by ω² gives

g = ω_s²(1 + Qd⊥) / [ω_s²(1 − Qd⊥) − ω²].   (16)

Let Im d⊥(ω_s) > 0 and write the complex root (13) as ω(Q) − iΓ/2, where

Γ = ω_s Q Im d⊥(ω_s).   (17)

Close to the root, the denominator of (16) is 2ω_s[ω(Q) − iΓ/2 − ω] to leading order, and the numerator is ω_s². Therefore

Im g = (ω_s/2)(Γ/2) / {[ω − ω(Q)]² + Γ²/4}.   (18)

This is a Lorentzian centred at ω(Q). Its full width at half maximum is Γ, which is linear in Q. The bulk metal was taken without friction, so in this model the linear width comes from the part of the surface charge that is out of phase with the field.

STEP 8: A CHECK ON A SOLVABLE SURFACE

The sign can be checked on a surface whose mode can be found without any matching in powers of Q. Replace the electrons by a charged fluid with pressure, confined to z < 0 by a hard wall, with equilibrium density n̄Θ(−z). Let β be the speed that measures its stiffness. Newton's law for the fluid reads

−iωJ = −ε₀ω_p²∇φ − β²∇ρ,

where ρ is the induced charge density. Taking the divergence, with ∇·J = iωρ and ∇²φ = −ρ/ε₀, gives β²∇²ρ = (ω_p² − ω²)ρ. Hence ρ ∝ e^{κz} with

κ² = Q² + (ω_p² − ω²)/β².

The potential is φ = Ae^{Qz} + Be^{κz} inside and φ = Ce^{−Qz} outside. Since ρ is finite, φ and dφ/dz are continuous at z = 0:

A + B = C, QA + κB = −QC.

The wall requires J_z = 0 at z = 0. With ρ = −ε₀(κ² − Q²)Be^{κz} this becomes

ω_p²QA + ω²κB = 0.

A nonzero solution exists when

ω² = ½ω_p²(1 + Q/κ).   (19)

The centroid of e^{κz} on z < 0 is −1/κ, so as Q → 0 this surface has d⊥ = −β/√(ω_p² − ω²). At ω_s that equals −β/ω_s, because ω_p² − ω_s² = ω_s². Equation (14) then predicts ω = ω_s + ½βQ, and (19) gives the same first-order term. The charge lies inside the edge and the slope is positive, as stated in step 6.

NUMERICAL ILLUSTRATION: AN HREELS SCAN

For the numbers I replace the Al(111) crystal by a jellium surface with an assumed electron density n̄ = 1.8 × 10²³ cm⁻³. For its Feibelman length I assume Re d⊥(ω_s) = 0.8 Å and Im d⊥(ω_s) = 0.3 Å. The results belong to this model and are not data for aluminium.

Equation (2) gives

ħω_p = 15.75 eV and ħω_s = 11.14 eV.

Let the beam energy be E₀ = 100 eV and the angle of incidence θ_i = 45°, measured from the surface normal. The scattered electron leaves on the forward side at the angle θ_s, also measured from the normal. Jellium is invariant under displacements along the surface, so the parallel momentum ħQ given to the plasmon is the parallel momentum lost by the electron:

Q = k_i sin θ_i − k_f sin θ_s,
k_i = √(2mE₀)/ħ, k_f = √(2m[E₀ − ħω(Q)])/ħ.

For each chosen Q, equation (14) gives the loss energy and with it k_f. The last relation then gives the detector angle, and equation (17) gives the width.

Q = 0.05 Å⁻¹: loss 10.92 eV, width 0.167 eV, θ_s = 47.6°
Q = 0.10 Å⁻¹: loss 10.69 eV, width 0.334 eV, θ_s = 46.7°
Q = 0.15 Å⁻¹: loss 10.47 eV, width 0.501 eV, θ_s = 45.8°

The loss energy falls with the slope −½ħω_s Re d⊥ = −4.46 eV Å. The width rises with the slope ħω_s Im d⊥ = 3.34 eV Å.

Read backwards, the same relations turn a scan into the complex length. With the loss energy ħω(Q) and the energy width ħΓ(Q) in the linear range,

Re d⊥(ω_s) = −2 [dω(Q)/dQ]/ω_s,
Im d⊥(ω_s) = [dΓ(Q)/dQ]/ω_s.

Under the premises above, the peak position thus measures how far the in-phase centroid lies from the jellium edge, and the peak width measures the out-of-phase part.